# Scissors Shift, Velocity and Position Matrix Elements in a Two-Band Monolayer: a numerical check

```python
# Result under test: adding a rigid scissors shift D to all empty bands,
#   H' = H + D * P_c   (P_c = projector on the empty bands),
# leaves interband position elements xi_cv = i<u_c|d u_v/dk> unchanged and
# multiplies interband velocity elements by (E_c - E_v + D)/(E_c - E_v).
# Canonical momentum elements stay fixed; kinetic momentum m0*v is rescaled.
# Units inside: energy eV, length nm, k in 1/nm; "hv" means hbar*velocity (eV nm).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import struve, y0

HB2_M0 = const.hbar**2 / const.m_e / const.e * 1e18       # hbar^2/m0, eV nm^2
TO_MS = const.e * 1e-9 / const.hbar                       # eV nm -> m/s
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # e^2/(4 pi eps0), eV nm

A = 0.35        # interband coupling, eV nm
GAP = 1.7       # starting gap, eV
SHIFT = 0.9     # scissors shift, eV
COPIES = 4      # spin and valley copies


def monolayer(gap, warp=0.0, upper=0.0, lower=0.0):
    """Two-band valley model; optional trigonal warping and band asymmetry."""
    def ham(k):
        kx, ky = k
        k2 = kx**2 + ky**2
        off = A * (kx - 1j * ky) + warp * (kx + 1j * ky)**2
        return np.array([[gap / 2 + upper * k2, off],
                         [np.conj(off), -gap / 2 + lower * k2]])
    return ham


def scissors(ham, shift):
    """Add shift (number or function of k) to all bands above the lowest."""
    def shifted(k):
        matrix = ham(k)
        empty = np.linalg.eigh(matrix)[1][:, 1:]
        size = shift(k) if callable(shift) else shift
        return matrix + size * empty @ empty.conj().T
    return shifted


def derivative(fun, k, axis, h=2e-3):
    d = np.zeros(2)
    d[axis] = h
    return (8 * (fun(k + d) - fun(k - d)) - fun(k + 2 * d) + fun(k - 2 * d)) / (12 * h)


def velocity(ham, k, states, axis):
    return states.conj().T @ derivative(ham, k, axis) @ states


def position(ham, k, states, axis):
    """Interband xi_nm from k-derivatives of the band projectors of ham."""
    def projectors(q):
        u = np.linalg.eigh(ham(q))[1]
        return np.einsum('im,jm->mij', u, u.conj())
    dp = derivative(projectors, k, axis)
    return 1j * np.einsum('in,mij,jm->nm', states.conj(), dp, states)


def check_relation(ham, k, shift, tol):
    """Whole velocity and position matrices before and after the shift."""
    e, u = np.linalg.eigh(ham(k))
    e_new = np.linalg.eigvalsh(scissors(ham, shift)(k))
    for axis in (0, 1):
        v_old = velocity(ham, k, u, axis)
        v_new = velocity(scissors(ham, shift), k, u, axis)
        x_old = position(ham, k, u, axis)
        x_new = position(scissors(ham, shift), k, u, axis)
        assert np.allclose(x_old, x_new, atol=tol)
        assert np.allclose(np.diag(v_old), np.diag(v_new), atol=tol)
        for n in range(len(e)):
            for m in range(len(e)):
                if n != m:
                    factor = (e_new[n] - e_new[m]) / (e[n] - e[m])
                    assert abs(v_new[n, m] - factor * v_old[n, m]) < tol
                    assert abs(v_old[n, m] - 1j * (e[n] - e[m]) * x_old[n, m]) < tol


# --- relation on a warped, asymmetric two-band sheet, both signs of the shift
general = monolayer(GAP, warp=0.03, upper=0.05, lower=-0.02)
k_test = np.array([0.6, 0.35])
for trial in (SHIFT, -0.5):
    check_relation(general, k_test, trial, 1e-8)

# --- Berry curvature: shifted velocities and gaps against a plaquette phase
e, u = np.linalg.eigh(general(k_test))
new = scissors(general, SHIFT)
hvx, hvy = (velocity(new, k_test, u, axis) for axis in (0, 1))
curv_kubo = -2 * np.imag(hvx[0, 1] * hvy[1, 0]) / (e[1] - e[0] + SHIFT)**2
side = 0.01
corners = [np.linalg.eigh(general(k_test + side / 2 * np.array(c)))[1][:, 0]
           for c in ((-1, -1), (1, -1), (1, 1), (-1, 1))]
loop = np.prod([np.vdot(corners[i], corners[(i + 1) % 4]) for i in range(4)])
curv_loop = -np.angle(loop) / side**2
assert abs(curv_kubo / curv_loop - 1) < 1e-3

# --- plane-wave crystal: local potential, true canonical momentum, many bands
PERIOD, V_FOURIER = 0.32, 1.0
G = 2 * np.pi / PERIOD
orders = np.arange(-6, 7)


def crystal(k):
    coupling = V_FOURIER * (np.eye(13, k=1) + np.eye(13, k=-1))
    return np.diag(HB2_M0 / 2 * (k[0] + G * orders)**2) + coupling


k_cr = np.array([0.45 * G, 0.0])
check_relation(crystal, k_cr, SHIFT, 1e-6)
e_cr, u_cr = np.linalg.eigh(crystal(k_cr))
u_shifted = np.linalg.eigh(scissors(crystal, SHIFT)(k_cr))[1]
p_operator = np.diag(k_cr[0] + G * orders)                 # in units of hbar
p_old = u_cr.conj().T @ p_operator @ u_cr
p_new = u_shifted.conj().T @ p_operator @ u_shifted
kin_old = velocity(crystal, k_cr, u_cr, 0) / HB2_M0
kin_new = velocity(scissors(crystal, SHIFT), k_cr, u_cr, 0) / HB2_M0
assert np.allclose(np.abs(p_old), np.abs(p_new), atol=1e-6)
assert np.allclose(p_old, kin_old, atol=1e-6)
assert abs(kin_new[1, 0]) > 1.1 * abs(p_new[1, 0])


def curvature(ham, k, band, h=0.05):
    ev = [np.linalg.eigvalsh(ham(k + np.array([s * h, 0.0])))[band]
          for s in (-2, -1, 0, 1, 2)]
    return (-ev[0] + 16 * ev[1] - 30 * ev[2] + 16 * ev[3] - ev[4]) / (12 * h**2)


gaps_cr = e_cr[1:] - e_cr[0]
xi_cr = position(crystal, k_cr, u_cr, 0)[1:, 0]
sum_old = np.sum(2 * HB2_M0 * abs(kin_old[1:, 0])**2 / gaps_cr)
sum_new = np.sum(2 * HB2_M0 * abs(kin_new[1:, 0])**2 / (gaps_cr + SHIFT))
sum_wrong = np.sum(2 * HB2_M0 * abs(p_old[1:, 0])**2 / (gaps_cr + SHIFT))
mass_side = 1 - curvature(crystal, k_cr, 0) / HB2_M0
excess = 2 * SHIFT / HB2_M0 * np.sum(abs(xi_cr)**2)
assert abs(sum_old - mass_side) < 1e-5 * abs(mass_side)
assert abs(sum_new - mass_side - excess) < 1e-5 * abs(sum_new)

# --- worked example: closed forms of the plain two-band monolayer
plain = monolayer(GAP)
rigid = scissors(plain, SHIFT)
table = []
for kx in (0.0, 1.0):
    k = np.array([kx, 0.0])
    e, u = np.linalg.eigh(plain(k))
    gap_k = e[1] - e[0]
    xi = [abs(position(rigid, k, u, axis)[1, 0]) for axis in (0, 1)]
    hv_old = velocity(plain, k, u, 0)
    hv_new = velocity(rigid, k, u, 0)
    assert abs(gap_k - np.sqrt(GAP**2 + 4 * A**2 * kx**2)) < 1e-10
    assert abs(xi[0] - A * GAP / gap_k**2) < 1e-8
    assert abs(xi[1] - A / gap_k) < 1e-8
    table.append((kx, gap_k, xi[0], xi[1], abs(hv_old[1, 0]), abs(hv_new[1, 0]),
                  hv_new[1, 1].real))


# --- absorption: k-space integral of golden rule against closed spectrum
def sheet_sigma(energy):
    """Re sigma without scissors in units e^2/hbar, above the gap."""
    return COPIES / 16 * (1 + (GAP / energy)**2)


K_MAX = 1.5
nodes, weights = np.polynomial.legendre.leggauss(20)
area_right = area_wrong = 0.0
for node, weight in zip(nodes, weights):
    radius = K_MAX * (node + 1) / 2
    for angle in 2 * np.pi * np.arange(8) / 8:
        k = radius * np.array([np.cos(angle), np.sin(angle)])
        e, u = np.linalg.eigh(plain(k))
        measure = weight * K_MAX / 2 * radius * (2 * np.pi / 8) / (2 * np.pi)**2
        scale = COPIES * np.pi * measure / (e[1] - e[0] + SHIFT)
        area_right += scale * abs(velocity(rigid, k, u, 0)[1, 0])**2
        area_wrong += scale * abs(velocity(plain, k, u, 0)[1, 0])**2
top = np.sqrt(GAP**2 + 4 * A**2 * K_MAX**2)
law_right = quad(lambda x: (x + SHIFT) / x * sheet_sigma(x), GAP, top)[0]
law_wrong = quad(lambda x: x / (x + SHIFT) * sheet_sigma(x), GAP, top)[0]
assert abs(area_right / law_right - 1) < 1e-6
assert abs(area_wrong / law_wrong - 1) < 1e-6
impedance = const.e**2 / const.hbar / (const.epsilon_0 * const.c)
edge = GAP + SHIFT
abs_old = impedance * sheet_sigma(GAP)
abs_right = abs_old * edge / GAP
abs_wrong = abs_old * GAP / edge
abs_back = abs_right / (1 + abs_right / 2)**2

# --- counter-case: same gap increase put into the mass term changes the states
origin = np.zeros(2)


def centre_elements(ham):
    u0 = np.linalg.eigh(ham(origin))[1]
    return (abs(position(ham, origin, u0, 0)[1, 0]),
            abs(velocity(ham, origin, u0, 0)[1, 0]))


xi_centre, hv_centre = centre_elements(plain)
xi_mass, hv_mass = centre_elements(monolayer(GAP + SHIFT))
assert abs(hv_mass - hv_centre) < 1e-8
assert abs(xi_mass / xi_centre - GAP / edge) < 1e-7
xi_part, hv_part = centre_elements(scissors(monolayer(GAP + 0.1 * SHIFT), 0.9 * SHIFT))

# --- k-dependent shift with unchanged states
STRETCH = 0.1


def local_gap(k):
    return np.sqrt(GAP**2 + 4 * A**2 * (k[0]**2 + k[1]**2))


def local_shift(k):
    return SHIFT + STRETCH * (local_gap(k) - GAP)


stretched = scissors(plain, local_shift)
k_one = np.array([1.0, 0.0])
u_one = np.linalg.eigh(plain(k_one))[1]
hv_a = velocity(plain, k_one, u_one, 0)
hv_b = velocity(stretched, k_one, u_one, 0)
factor_local = 1 + local_shift(k_one) / local_gap(k_one)
assert abs(hv_b[1, 0] - factor_local * hv_a[1, 0]) < 1e-8
slope = STRETCH * 4 * A**2 * k_one[0] / local_gap(k_one)
assert abs(hv_b[1, 1] - hv_a[1, 1] - slope) < 1e-8

# --- band masses at the valley centre, in m0
mass_plain, mass_rigid, mass_stretch, mass_term = (
    HB2_M0 / curvature(h, origin, 1)
    for h in (plain, rigid, stretched, monolayer(GAP + SHIFT)))
assert abs(mass_plain / (HB2_M0 * GAP / (2 * A**2)) - 1) < 1e-5
assert abs(mass_rigid / mass_plain - 1) < 1e-6

# --- trigonal warping and spin-orbit splitting
WARP, SPIN_ORBIT = 0.01, 0.15
warped = monolayer(GAP, warp=WARP)
warp_change = []
for sign in (1, -1):
    u_w = np.linalg.eigh(warped(sign * k_one))[1]
    warp_change.append(abs(position(warped, sign * k_one, u_w, 0)[1, 0])
                       / table[1][2] - 1)
factor_so = [1 + SHIFT / (GAP + s * SPIN_ORBIT / 2) for s in (-1, 1)]

# --- exciton binding in a free-standing polarizable sheet (s state)
SCREENING = 4.0
reduced = mass_rigid / 2


def ground_level(potential, h, box):
    r = (np.arange(int(round(box / h))) + 0.5) * h
    kin = HB2_M0 / (2 * reduced * h**2)
    off = -kin * (r[:-1] + h / 2) / np.sqrt(r[:-1] * r[1:])
    return eigh_tridiagonal(2 * kin + potential(r), off, select='i',
                            select_range=(0, 0))[0][0]


def sheet_potential(r):
    x = r / SCREENING
    return -COULOMB * np.pi / (2 * SCREENING) * (struve(0, x) - y0(x))


oscillator = ground_level(lambda r: 0.5 * r**2, 0.01, 8.0)
assert abs(oscillator / np.sqrt(HB2_M0 / reduced) - 1) < 1e-3
binding = -ground_level(sheet_potential, 0.01, 15.0)
grid_shift = binding + ground_level(sheet_potential, 0.02, 15.0)
box_shift = -ground_level(sheet_potential, 0.01, 22.0) - binding
assert abs(grid_shift) < 2e-3 and abs(box_shift) < 1e-3

print(f"coupling A = {A:.2f} eV nm; copies g = {COPIES}")
print(f"starting gap = {GAP:.2f} eV; shift = {SHIFT:.2f} eV; new gap = {edge:.2f} eV")
for kx, gap_k, xx, xy, old, newv, band in table:
    print(f"--- k = {kx:.1f} 1/nm along x")
    print(f"gap before = {gap_k:.4f} eV; after = {gap_k + SHIFT:.4f} eV")
    print(f"|xi_x| = {xx:.4f} nm; |xi_y| = {xy:.4f} nm (after shift)")
    print(f"|v_x| before = {old * TO_MS / 1e5:.3f}, after = {newv * TO_MS / 1e5:.3f} 1e5 m/s")
    print(f"m0|v_x| before = {old / HB2_M0:.3f}, after = {newv / HB2_M0:.3f} hbar/nm")
    print(f"measured velocity ratio = {newv / old:.4f}")
    print(f"conduction band velocity after = {abs(band) * TO_MS / 1e5:.3f} 1e5 m/s")
print("--- warped test model, k = (0.60, 0.35) 1/nm")
print(f"Berry curvature: shifted bands {curv_kubo:.5f}, plaquette {curv_loop:.5f} nm^2")
print("--- plane-wave crystal, lowest band filled")
print(f"period = {PERIOD:.2f} nm; Fourier potential = {V_FOURIER:.1f} eV; k = 0.45 G")
print(f"lowest gap there = {gaps_cr[0]:.4f} eV")
print(f"canonical |p_cv| before = {abs(p_old[1, 0]):.4f}, after = {abs(p_new[1, 0]):.4f} hbar/nm")
print(f"kinetic m0|v_cv| after = {abs(kin_new[1, 0]):.4f} hbar/nm")
print(f"strength sum before = {sum_old:.4f}; 1 - m0/m* = {mass_side:.4f}")
print(f"strength sum after = {sum_new:.4f}; predicted excess = {excess:.4f}")
print(f"sum with old p and new gaps = {sum_wrong:.4f}")
print("--- absorbance at the band edge, no excitons")
print(f"before shift = {100 * abs_old:.2f} %")
print(f"after shift, rescaled velocity = {100 * abs_right:.2f} %")
print(f"after shift, old velocity (wrong) = {100 * abs_wrong:.2f} %")
print(f"right/wrong = {abs_right / abs_wrong:.3f}")
print(f"integral to k = {K_MAX} 1/nm: k sum {area_right:.5f}, law {law_right:.5f} eV e^2/hbar")
print(f"with sheet back-action, Im sigma (log-divergent at the edge) left out = {100 * abs_back:.2f} %")
print("--- gap increase as mass term instead, valley centre")
print(f"|xi| = {xi_mass:.4f} nm; |v| = {hv_mass * TO_MS / 1e5:.3f} 1e5 m/s")
print(f"10 % of shift as mass term: |xi| = {xi_part:.4f} nm, change {100 * (xi_part / xi_centre - 1):.1f} %")
print(f"  and |v| = {hv_part * TO_MS / 1e5:.3f} 1e5 m/s")
print("--- conduction mass at valley centre")
print(f"before = {mass_plain:.4f} m0; rigid shift = {mass_rigid:.4f} m0")
print(f"mass term = {mass_term:.4f} m0; shift growing by {STRETCH:.1f} of gap rise = {mass_stretch:.4f} m0")
print(f"velocity factor at 1 1/nm with growing shift = {factor_local:.4f}")
print("--- other neglected effects")
print(f"spin-orbit splitting {SPIN_ORBIT:.2f} eV: centre factor {factor_so[0]:.3f} and {factor_so[1]:.3f}")
print(f"warping {WARP:.2f} eV nm^2: |xi_x| change at k = +1, -1 1/nm: "
      f"{100 * warp_change[0]:.1f} %, {100 * warp_change[1]:.1f} %")
print(f"exciton: screening length {SCREENING:.1f} nm, reduced mass {reduced:.4f} m0")
print(f"exciton binding = {binding:.3f} eV")
print(f"grid-halving shift = {1e3 * grid_shift:.3f} meV; box shift = {1e3 * box_shift:.4f} meV")
print("checks complete")
```

It prints:

```
coupling A = 0.35 eV nm; copies g = 4
starting gap = 1.70 eV; shift = 0.90 eV; new gap = 2.60 eV
--- k = 0.0 1/nm along x
gap before = 1.7000 eV; after = 2.6000 eV
|xi_x| = 0.2059 nm; |xi_y| = 0.2059 nm (after shift)
|v_x| before = 5.317, after = 8.133 1e5 m/s
m0|v_x| before = 4.593, after = 7.025 hbar/nm
measured velocity ratio = 1.5294
conduction band velocity after = 0.000 1e5 m/s
--- k = 1.0 1/nm along x
gap before = 1.8385 eV; after = 2.7385 eV
|xi_x| = 0.1760 nm; |xi_y| = 0.1904 nm (after shift)
|v_x| before = 4.917, after = 7.324 1e5 m/s
m0|v_x| before = 4.247, after = 6.326 hbar/nm
measured velocity ratio = 1.4895
conduction band velocity after = 2.025 1e5 m/s
--- warped test model, k = (0.60, 0.35) 1/nm
Berry curvature: shifted bands 0.06889, plaquette 0.06889 nm^2
--- plane-wave crystal, lowest band filled
period = 0.32 nm; Fourier potential = 1.0 eV; k = 0.45 G
lowest gap there = 2.4816 eV
canonical |p_cv| before = 7.9217, after = 7.9217 hbar/nm
kinetic m0|v_cv| after = 10.7946 hbar/nm
strength sum before = 3.8560; 1 - m0/m* = 3.8560
strength sum after = 5.2538; predicted excess = 1.3977
sum with old p and new gaps = 2.8303
--- absorbance at the band edge, no excitons
before shift = 4.59 %
after shift, rescaled velocity = 7.01 %
after shift, old velocity (wrong) = 3.00 %
right/wrong = 2.339
integral to k = 1.5 1/nm: k sum 0.20536, law 0.20536 eV e^2/hbar
with sheet back-action, Im sigma (log-divergent at the edge) left out = 6.55 %
--- gap increase as mass term instead, valley centre
|xi| = 0.1346 nm; |v| = 5.317 1e5 m/s
10 % of shift as mass term: |xi| = 0.1955 nm, change -5.0 %
  and |v| = 7.724 1e5 m/s
--- conduction mass at valley centre
before = 0.5287 m0; rigid shift = 0.5287 m0
mass term = 0.8086 m0; shift growing by 0.1 of gap rise = 0.4406 m0
velocity factor at 1 1/nm with growing shift = 1.4971
--- other neglected effects
spin-orbit splitting 0.15 eV: centre factor 1.554 and 1.507
warping 0.01 eV nm^2: |xi_x| change at k = +1, -1 1/nm: 4.8 %, -4.9 %
exciton: screening length 4.0 nm, reduced mass 0.2644 m0
exciton binding = 0.578 eV
grid-halving shift = -0.068 meV; box shift = 0.0000 meV
checks complete
```
